# Choosing Airy or WKB Transmission for Tunnelling Through a Biased Oxide

## A flat cavity with one leaking wall

An electron has just emerged from a thick barrier into a flat stretch of oxide conduction band of length $L$. The barrier behind it reflects almost totally, with phase factor $e^{i\eta}$. At the far end is the gate, where the velocity jumps from $v_o$ to $v_3=\rho v_o$.

At that interface, a unit incident wave, reflected amplitude $R_g$ and transmitted amplitude $t_g$ obey

$$1+R_g=t_g,\qquad v_o(1-R_g)=v_3t_g .$$

The first is continuity of the wave function; the second, given the first, conserves flux. Dividing the second by $v_o$ and inserting the first gives $1-R_g=\rho(1+R_g)$, so

$$R_g=-r,\qquad r=\frac{\rho-1}{\rho+1},$$

and a fraction $1-r^2$ of the flux passes. Each round trip multiplies the wave by $-re^{i(2kL+\eta)}\equiv re^{i\delta}$. Summing the trips, the flux delivered per unit launched flux is

$$C=(1-r^2)\left|\sum_{n\ge0}r^ne^{in\delta}\right|^2=\frac{1-r^2}{1+r^2-2r\cos\delta}. \tag{1}$$

Multiplying out the double sum and collecting terms with $p=n-m$ gives $C=\sum_p r^{|p|}e^{ip\delta}$, because $\sum_m r^{2m+|p|}=r^{|p|}/(1-r^2)$. The mean over $\delta$ is therefore 1. The extremes are $(1+r)/(1-r)=\rho$ and $1/\rho$.

This is the physics at stake when a device program offers two models for oxide transmission: a WKB exponential, or an Airy solution with effective masses at the interfaces. The exponential describes decay under the barrier and contains no $C$. In a biased oxide the cavity is sloped, and the Airy solution treats the slope without approximation within the following model.

## What the Airy setting solves

The model has one parabolic band in each region, zero transverse momentum, flat electrodes and a uniform oxide field. Let $F$ be the force on the electron, $e$ times the field magnitude. Measured from the emitter band edge, the oxide potential is $\Phi-Fx$ for $0<x<d$. The gate band bottom lies $U$ below the oxide band edge at $x=d$. The masses are $m_1,m_o,m_3$, and the electrode wave numbers are

$$k_1=\frac{\sqrt{2m_1E}}{\hbar},\qquad k_3=\frac{\sqrt{2m_3(E-\Phi+Fd+U)}}{\hbar},$$

both real here. Define

$$\ell=\left(\frac{\hbar^2}{2m_oF}\right)^{1/3},\qquad z=\frac{\Phi-E-Fx}{F\ell}.$$

Since $dz/dx=-1/\ell$ and $\hbar^2/(2m_o\ell^2)=F\ell$, the wave equation becomes $F\ell(-\psi_{zz}+z\psi)=0$. Its solution is $\psi=\alpha\,\mathrm{Ai}(z)+\beta\,\mathrm{Bi}(z)$. Subscripts 0 and $d$ denote values at the two oxide faces.

**Interface masses.** The kinetic operator $-\tfrac{\hbar^2}{2}\partial_x(1/m)\partial_x$, integrated across an interface, requires continuous $\psi'/m$ as well as continuous $\psi$. This is what mass matching means; the masses need not be equal. With

$$q_1=k_1\ell\frac{m_o}{m_1},\qquad q_3=k_3\ell\frac{m_o}{m_3},$$

and an outgoing gate wave of amplitude $t$, the conditions at $x=d$ are

$$\alpha\mathrm{Ai}_d+\beta\mathrm{Bi}_d=t,\qquad \alpha\mathrm{Ai}'_d+\beta\mathrm{Bi}'_d=-iq_3t .$$

The minus sign comes from $dz/dx<0$. The Wronskian $\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\mathrm{Bi}=1/\pi$ is the determinant of this pair, so

$$\alpha=\pi t(\mathrm{Bi}'_d+iq_3\mathrm{Bi}_d),\qquad \beta=-\pi t(\mathrm{Ai}'_d+iq_3\mathrm{Ai}_d).$$

At $x=0$, with unit incident and reflected amplitude $r_0$,

$$1+r_0=\psi_0,\qquad iq_1(1-r_0)=-\psi_{z,0}.$$

The second gives $1-r_0=i\psi_{z,0}/q_1$. Adding the first and multiplying by $q_1$ yields $2q_1=q_1\psi_0+i\psi_{z,0}$. Inserting $\alpha$ and $\beta$,

$$2q_1=\pi t\,\mathcal D,$$
$$\mathcal D=(q_1\mathrm{Ai}_0+i\mathrm{Ai}'_0)(\mathrm{Bi}'_d+iq_3\mathrm{Bi}_d)-(q_1\mathrm{Bi}_0+i\mathrm{Bi}'_0)(\mathrm{Ai}'_d+iq_3\mathrm{Ai}_d).$$

The flux ratio is $(k_3m_1/k_1m_3)|t|^2=(q_3/q_1)|t|^2$. Hence

$$T=\frac{4q_1q_3}{\pi^2|\mathcal D|^2}. \tag{2}$$

Direct integration of the wave equation was compared with this formula at 3, 9 and 12 MV/cm for the example below, and at 9 MV/cm with gate mass 1.6 and $U=2$ eV. The largest relative difference was $5.8\times10^{-12}$.

## Why the functions must be scaled

For $z>0$, Bi grows as $e^{\zeta}$ and Ai decays as $e^{-\zeta}$, with $\zeta=\tfrac23z^{3/2}$. Write $\mathrm{Ai}=e^{-\zeta}a$ and $\mathrm{Bi}=e^{\zeta}b$, and scale the derivatives by the same factors, calling them $a'$ and $b'$. For $z<0$ set $\zeta=0$, so that the scaled and plain functions coincide. The second product in $\mathcal D$ carries $e^{\zeta_0-\zeta_d}$ and the first carries its inverse. Taking out the larger factor and setting $w=e^{-2(\zeta_0-\zeta_d)}$,

$$T=\frac{4q_1q_3\,w}{\pi^2|\hat{\mathcal D}|^2}, \tag{3}$$
$$\hat{\mathcal D}=w(q_1a_0+ia'_0)(b'_d+iq_3b_d)-(q_1b_0+ib'_0)(a'_d+iq_3a_d).$$

The factor $w$ is the WKB exponential. Under the barrier the decay constant is $\kappa=\sqrt z/\ell$, and $dx=-\ell\,dz$, so $2\int\kappa\,dx=2\int\sqrt z\,dz=2(\zeta_0-\zeta_d)$. If the electron emerges inside the oxide, $\zeta_d=0$ and

$$2\zeta_0=\frac{4\sqrt{2m_o}}{3\hbar F}(\Phi-E)^{3/2}.$$

Scaling matters most at weak field. At 0.05 MV/cm the example has $z_0=209.7$, hence $\zeta_0\approx2024$. The plain Bi overflows double precision, whose range ends near $e^{710}$, while (3) returns $T=5.1\times10^{-24}$.

At still weaker field, subtracting two large $\zeta$ values loses digits. When both $z$ are positive, use

$$z_0^{3/2}-z_d^{3/2}=\frac d\ell\;\frac{z_0+\sqrt{z_0z_d}+z_d}{\sqrt{z_0}+\sqrt{z_d}},$$

which follows from factoring a difference of cubes of $\sqrt{z_0}$ and $\sqrt{z_d}$ and using $z_0-z_d=d/\ell$. As $F\to0$ the exponent becomes $2\kappa d$, as for a rectangular barrier.

## Where the oscillations come from

In the Fowler-Nordheim regime, $Fd>\Phi-E$, the emitted electron crosses part of the oxide above its band edge. For $w\ll1$, drop the first product in $\hat{\mathcal D}$, a relative error of order $w$ for moderate $q_3$ and $|z_d|$. The modulus of the remaining product is the product of the moduli:

$$T\simeq e^{-2\zeta_0}MC, \tag{4}$$
$$M=\frac{4q_1}{\pi(q_1^2b_0^2+b_0'^2)},\qquad C=\frac{q_3}{\pi(q_3^2\mathrm{Ai}_d^2+\mathrm{Ai}_d'^2)}.$$

**Emitter factor.** For large $z_0$, $b_0\simeq\pi^{-1/2}z_0^{-1/4}$ and $b'_0\simeq\pi^{-1/2}z_0^{1/4}$. With $\sigma=q_1/\sqrt{z_0}$ this gives $M\simeq4\sigma/(1+\sigma^2)$, a smooth function of field that is at most 2 in this approximation.

**Gate factor.** Put $s=-z_d$, $\rho=q_3/\sqrt s$ and $\theta=\tfrac23s^{3/2}+\pi/4$. For large $s$,

$$\mathrm{Ai}_d\simeq\frac{\sin\theta}{\sqrt\pi\,s^{1/4}},\qquad \mathrm{Ai}'_d\simeq-\frac{s^{1/4}\cos\theta}{\sqrt\pi}.$$

Substitution gives $C\simeq\rho/(\rho^2\sin^2\theta+\cos^2\theta)$. Replacing $\rho$ by $(1+r)/(1-r)$ and the squares by $\cos2\theta$ gives (1) with $\delta=2\theta$. The sloped oxide is thus the opening cavity, with $2kL$ replaced by $\tfrac43s^{3/2}$ and $\eta=-\pi/2$ at the turning point.

With $K=E-\Phi+Fd$, the kinetic energy on reaching the gate interface, the velocity ratio is

$$\rho^2=\frac{K+U}{K}\,\frac{m_o}{m_3}. \tag{5}$$

**Positions.** Hold $q_3$ fixed and differentiate the denominator of $C$, using $\mathrm{Ai}''=z\mathrm{Ai}$:

$$\frac{d}{dz}(q_3^2\mathrm{Ai}^2+\mathrm{Ai}'^2)=2\,\mathrm{Ai}\,\mathrm{Ai}'(q_3^2+z).$$

At a zero of Ai the second derivative is $2\mathrm{Ai}'^2(q_3^2-s)$; at a zero of Ai$'$ it is $-2s\mathrm{Ai}^2(q_3^2-s)$. For $\rho>1$, therefore, maxima of $C$ lie at zeros of Ai and minima at zeros of Ai$'$. For $\rho<1$ they exchange places. A mass step alone suffices: with $U=0$ and $m_3=4m_o$, (5) gives $\rho=\tfrac12$, and a test of the field sweep below found the three maxima within 2% of the fields where Ai$'$ vanishes.

If $U=0$ and $m_3=m_o$, no velocity step remains. Over the same sweep $C$ then stays within 8.0% of 1; the remaining ripple comes from the change of potential slope at the gate.

**The direct-tunnelling limit.** If both $z$ are large and positive and the barrier is thick enough that $w\ll1$, the same factorization holds with $a_d,a'_d$ replacing $\mathrm{Ai}_d,\mathrm{Ai}'_d$. Here $a_d\simeq z_d^{-1/4}/(2\sqrt\pi)$ and $a'_d\simeq-z_d^{1/4}/(2\sqrt\pi)$. The gate factor becomes $4\sigma_3/(1+\sigma_3^2)$, with $\sigma_3=q_3/\sqrt{z_d}$, and no oscillation remains. At 0.05 MV/cm this gives $3.2\times10^{-24}\times0.83\times1.92=5.1\times10^{-24}$, in agreement with (3).

## A 5 nm oxide at 9 MV/cm

Take SiO$_2$ between silicon and an aluminium gate, with rough typical parameters: $\Phi=3.1$ eV, masses 0.9, 0.4 and 1.0 free-electron masses, and $U=15$ eV. The energy is held at $E=0.3$ eV. The onset is $(3.1-0.3)/5=0.56$ eV/nm, or 5.6 MV/cm.

At 9 MV/cm, $F=0.9$ eV/nm, $\ell=0.473$ nm, $z_0=6.577$, $z_d=-3.993$, $q_1=0.560$ and $q_3=3.961$. The exponent is $\tfrac43(6.577)^{3/2}=22.49$, so $w=1.71\times10^{-10}$. The scaled values $b_0=0.3546$ and $b'_0=0.8954$ give

$$M=\frac{4(0.560)}{\pi(0.0394+0.8017)}=0.847.$$

With $\mathrm{Ai}_d=-0.0756$ and $\mathrm{Ai}'_d=-0.7887$,

$$C=\frac{3.961}{\pi(0.0896+0.6220)}=1.772.$$

Thus $T=1.71\times10^{-10}\times0.847\times1.772=2.56\times10^{-10}$, or 1.50 times the bare exponential.

A sweep from 7.0 to 12.4 MV/cm gives these extrema of $T/w$:

| Extremum | Field (MV/cm) | $T/w$ |
|---|---|---|
| maximum | 7.34 | 2.26 |
| minimum | 8.19 | 0.38 |
| maximum | 9.11 | 1.65 |
| minimum | 10.00 | 0.48 |
| maximum | 10.96 | 1.38 |
| minimum | 11.93 | 0.56 |

The Airy-zero fields agree to within 0.01 MV/cm. The small differences arise because $q_3$ and $M$ also change during the sweep. The contrast falls with field because $K$ grows and (5) brings $\rho$ closer to 1. Near 9.1 MV/cm, $\rho=1.96$ and $r=0.324$; the ratio of $C$ from this peak to the next valley is 3.44.

These oscillations distort a Fowler-Nordheim plot. If $\ln T$ is plotted against inverse field, the WKB slope has magnitude 202 MV/cm. The chord from the minimum at 8.19 to the maximum at 9.11 gives 323 MV/cm, and the chord from there to the next minimum gives 76 MV/cm. A barrier height extracted from such a short interval would be meaningless without $C$.

## Choosing the setting

**Use the Airy model** for structure in field or voltage, when reflection at the gate is coherent and the interfaces are sharp. Choose the field step from the phase. Since $\tfrac23s^{3/2}\propto K^{3/2}/F$ at fixed $E$ and $d$,

$$\frac{d\theta}{dF}=\frac23s^{3/2}\left(\frac{3d}{2K}-\frac1F\right).$$

Near 9.1 MV/cm this is about 17.5 nm/eV. One oscillation, $\Delta\theta=\pi$, spans about 1.8 MV/cm, so a step of 0.1 MV/cm gives some eighteen points per oscillation.

**Use WKB with the factor $M$** in the Fowler-Nordheim regime when the phase is averaged over whole oscillations, since the mean of (1) is 1. At and below onset the gate factor must be kept: $T/(wM)$ is 1.92 at 0.05 MV/cm, 1.59 at 3 MV/cm and 0.56 at 5.6 MV/cm. The bare exponential also sets $M=1$, which is a separate approximation. In this sweep the simple form of $M$ errs by at most 2.3% relative to its Airy form. For $C$, the interference form errs by up to 11%; the Airy form costs little more and is preferable at small $s$.

**Keep the masses in the matching.** At 9 MV/cm, continuity of $\psi'$ instead of $\psi'/m$ multiplies $T$ by 2.56. It also makes the flux lost from the reflected beam $m_3/m_1=1.11$ times the transmitted flux.

**Allow for dephasing.** If every round trip adds an independent random phase with real mean phasor $g$, terms in the double sum of (1) that differ by $p$ trips acquire $g^{|p|}$. The result is (1) with $r$ replaced by $rg$. For a coherent mean free path $\lambda$, the amplitude falls by $g=e^{-L/\lambda}$ over a return path $2L$, where now $L=K/F$. With $L=1.92$ nm and a rough $\lambda=1$ nm, $g=0.146$. The peak-to-valley ratio at fixed $r$ drops from $\rho^2\approx3.8$ to $[(1+rg)/(1-rg)]^2=1.21$.

## How far a real oxide departs from the model

The example field is a stress condition: sustained fields near 10 MV/cm are roughly where breakdown becomes a concern, and the top of the sweep lies beyond that. Among the effects sized at 9 MV/cm, the oxide band and the emitter image force change the magnitude most. A two-band decay law with a 9 eV gap, at the same band-edge mass, multiplies the exponential by 9.3; a parabolic mass fitted to leakage data would absorb part of this. The classical emitter image force, with the potential cut off at the silicon band edge close to the emitter, multiplies $T$ by about 9. The WKB exponential accounts for a factor of 6.5, and the rest is a change in the prefactor. The total depends on the cutoff: it is 11 with the cutoff 1 eV lower and 7.3 with it 1 eV higher. Replacing $E$ by the triangular-well level at the full surface field, 0.365 eV, multiplies it by 2.6. This overstates the effect, because the induced electrons screen the field: a self-consistent one-subband well with a hard wall and no depletion charge puts the level at 0.31 eV and the factor at 1.2. If all the induced electrons occupy one level in two valleys, those at the transverse Fermi edge have an exponential 2.2 times larger. A sheet of $10^{12}$ trapped electrons per cm$^2$ at mid-oxide, at fixed oxide voltage, multiplies $T$ by 0.53. These factors were computed separately and should not simply be multiplied together.

The oscillations are affected differently. The gate image force moves the peak from about 9.1 to about 8.8 MV/cm. A Gaussian thickness spread of 0.2 nm at fixed oxide voltage lowers the peak-to-valley ratio from 3.44 to 2.83. Spreading the gate step in potential and mass linearly over an added layer of 0.2 to 0.3 nm lowers the ratio to between 2.2 and 2.1 and moves the peak to about 8.95 MV/cm. Of the effects sized here, dephasing with the assumed $\lambda$ removes the most contrast.

For reliability, the leakage estimate is charge density times attempt rate times $T$. The induced density is $1.94\times10^{13}$ cm$^{-2}$. The attempt rate is $F_{\rm Si}/(2\sqrt{2m_1E})=8.6\times10^{13}$ s$^{-1}$, where $F_{\rm Si}$ is the force at the silicon surface; screening of that field by the induced electrons would about halve the rate. The current density is then 0.07 A/cm$^2$, and a rough breakdown charge of 10 C/cm$^2$ passes in about 150 s. These figures illustrate the procedure and do not predict a real oxide. The rough barrier and oxide mass enter the exponent: an oxide mass of 0.5 alone lowers the current to 0.004 A/cm$^2$. Fowler-Nordheim fits to measured SiO$_2$ leakage have slopes near 240 MV/cm rather than 202 and give a few times $10^{-4}$ A/cm$^2$ at this field, more than two orders of magnitude below the estimate. Such fitted parameters already absorb the factors listed above. The numerical output lists the individual values. Its emitter-image entry, 1.94, should not be used: it holds the potential at or above the silicon band edge throughout the oxide, which also flattens the cavity near the gate.

## Numbers as computed

```
oxide thickness 5.0 nm, barrier 3.1 eV, energy 0.3 eV
masses emitter 0.9, oxide 0.4, anode 1.0 (free-electron masses)
anode band depth 15.0 eV; FN onset 5.60 MV/cm
worked field 9.0 MV/cm, oxide voltage 4.50 V
Airy length 0.4730 nm; z0 6.5772, zd -3.9933 (no unit)
q1 0.5596, q3 3.9612 (no unit)
scaled Bi(z0) 0.35459, scaled Bi'(z0) 0.89536
Ai(zd) -0.07555, Ai'(zd) -0.78868
WKB exponent 22.4906, exponential 1.7078e-10
emitter factor M 0.8472, anode factor C 1.7720
exact-model T 2.5639e-10; T/WKB 1.5013
largest relative gap, Airy vs integration 5.8e-12
weak field 0.050 MV/cm: z0 209.7, T 5.1341e-24
psi' continuous instead: T ratio 2.561, flux ratio 1.111
sweep 7.0 to 12.4 MV/cm
maximum 7.337 MV/cm, Airy-zero field 7.337 MV/cm, T/WKB 2.260
maximum 9.107 MV/cm, Airy-zero field 9.108 MV/cm, T/WKB 1.653
maximum 10.959 MV/cm, Airy-zero field 10.960 MV/cm, T/WKB 1.380
minimum 8.194 MV/cm, Airy-zero field 8.199 MV/cm, T/WKB 0.380
minimum 9.998 MV/cm, Airy-zero field 10.004 MV/cm, T/WKB 0.481
minimum 11.928 MV/cm, Airy-zero field 11.933 MV/cm, T/WKB 0.563
largest error of interference form of C 11.1 %
largest error of simple form of M 2.3 %
largest ripple without velocity step 8.0 %
FN slope: WKB 202.4, rising C 322.6, falling C 76.3 MV/cm
peak near 9.10 MV/cm: velocity ratio 1.957, r 0.324
peak-to-next-valley ratio of C, ideal 3.440
gate image force: peak at 8.85 MV/cm, ratio 3.710
emitter image force: T multiplied by 1.94
optical permittivity 2.1, static oxide 3.9, silicon 11.7 (rough)
two-band oxide, gap 9.0 eV: exponential multiplied by 9.32
triangular-well level 0.365 eV: T multiplied by 2.56
sheet density 1.94e+13 cm^-2, transverse Fermi energy 0.122 eV
transverse mass 0.19: exponential at Fermi edge multiplied by 2.16
trapped electrons 1.0e+12 cm^-2 at mid-oxide: T multiplied by 0.527
thickness spread 0.2 nm: peak-to-valley ratio 2.828
mean free path 1.0 nm (rough), ballistic path 1.923 nm, g 0.146
dephased peak-to-valley ratio 1.208
attempt rate 8.56e+13 1/s, current density 6.82e-02 A/cm^2
time to pass rough breakdown charge 10.0 C/cm^2: 1.47e+02 s
```
